# Half-Power Bandwidth of a 30 dB Amplifier with a Lorentzian Gain Line: a program that tests the result

```python
"""
Result under test: a Lorentzian gain line of full width W (FWHM), with
unsaturated peak power gain G0 > 2, gives an amplifier whose full
half-power bandwidth is B = W*sqrt(ln 2/(ln G0 - ln 2)).
For G0 = 1000 (30 dB), B is about W/3.
Symbols: detuning = frequency minus line centre; x = 2*detuning/W;
exponent = ln G0; on-off gain = output with pump / output without pump.
Example: Brillouin amplifier in silica fibre, pump and signal opposed.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import h, k, c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Rough typical parameters of the fibre amplifier
linewidth = 30e6
acoustic_shift = 11e9
wavelength = 1550e-9
brillouin_coefficient = 2e-11
mode_area = 80e-12
length = 2000.0
loss_db_per_km = 0.2
temperature = 300.0
temperature_spread = 5.0
shift_per_kelvin = 1e6
gain_db = 30.0

peak_gain = 10 ** (gain_db / 10)
exponent = np.log(peak_gain)
loss = loss_db_per_km * np.log(10) / 10 / 1000
effective_length = (1 - np.exp(-loss * length)) / loss
coupling = brillouin_coefficient / mode_area
pump_power = exponent / (coupling * effective_length)


def bandwidth_ratio(log_peak_gain):
    return np.sqrt(np.log(2) / (log_peak_gain - np.log(2)))


def measured_bandwidth(log_gain):
    """Locate the half-power detuning of a symmetric gain curve."""
    top = log_gain(0.0)
    half = brentq(lambda d: log_gain(d) - top + np.log(2),
                  0.0, linewidth, xtol=1.0, rtol=1e-10)
    return 2 * half


def coupled_log_gain(detuning, signal_in, pump_in):
    """Log on-off gain from coupled power equations.

    The pump enters at z=0; the signal enters at z=length.
    """
    local = coupling / (1 + (2 * detuning / linewidth) ** 2)

    def slopes(z, logs):
        pump, signal = np.exp(logs)
        return [-loss - local * signal, loss - local * pump]

    def integrate(log_pump_end):
        run = solve_ivp(slopes, (length, 0.0),
                        [log_pump_end, np.log(signal_in)],
                        method="DOP853", rtol=1e-9, atol=1e-11)
        assert run.success
        return run.y[:, -1]

    undepleted = np.log(pump_in) - loss * length
    log_pump_end = brentq(
        lambda u: integrate(u)[0] - np.log(pump_in),
        undepleted - 3.0, undepleted + 1e-3, xtol=1e-12)
    return integrate(log_pump_end)[1] - np.log(signal_in) + loss * length


# Damped response gives a Lorentzian whose half maximum is at x=1
for x in (0.0, 0.334, 1.0, 2.5):
    response = quad(lambda t: np.exp(-t) * np.cos(x * t), 0, 60,
                    limit=200)[0]
    assert abs(response - 1 / (1 + x * x)) < 1e-8

# Bandwidth from propagation against the closed formula
bandwidth = linewidth * bandwidth_ratio(exponent)
tiny_signal = 1e-15
ratios = {}
for decibels in (10, 20, 30, 40):
    log_peak = decibels * np.log(10) / 10
    pump = pump_power * log_peak / exponent
    assert abs(coupled_log_gain(0.0, tiny_signal, pump) - log_peak) < 1e-6
    numerical = measured_bandwidth(
        lambda d: coupled_log_gain(d, tiny_signal, pump))
    ratios[decibels] = numerical / linewidth
    assert abs(ratios[decibels] / bandwidth_ratio(log_peak) - 1) < 1e-5
assert abs(ratios[30] - 1 / 3) < 0.001

# A peak gain below two never reaches half power, even far off the line
weak_pump = pump_power * np.log(1.9) / exponent
far_drop = (coupled_log_gain(0.0, tiny_signal, weak_pump)
            - coupled_log_gain(1000 * linewidth, tiny_signal, weak_pump))
assert far_drop < np.log(2)

# Halving the gain coefficient leaves only the square root of peak gain
gain_at_line_half = np.exp(
    coupled_log_gain(linewidth / 2, tiny_signal, pump_power))
assert abs(gain_at_line_half / np.sqrt(peak_gain) - 1) < 1e-5

# Thirty decibels of net gain needs a larger on-off exponent
net_exponent = exponent + loss * length
net_pump = pump_power * net_exponent / exponent
net_bandwidth = measured_bandwidth(
    lambda d: coupled_log_gain(d, tiny_signal, net_pump))
assert abs(net_bandwidth / linewidth / bandwidth_ratio(net_exponent)
           - 1) < 1e-5

# Pump depletion at two signal inputs
depletion = []
for signal_in in (10e-9, 1e-6):
    log_peak = coupled_log_gain(0.0, signal_in, pump_power)
    width = measured_bandwidth(
        lambda d: coupled_log_gain(d, signal_in, pump_power))
    output = signal_in * np.exp(log_peak - loss * length)
    depletion.append((signal_in, output, 10 * log_peak / np.log(10), width))
assert bandwidth < depletion[0][3] < depletion[1][3]
assert depletion[1][2] < depletion[0][2] < gain_db

# Uniform spread of line centres, with equal weight along the fibre
centre_spread = shift_per_kelvin * temperature_spread
centres = ((np.arange(2000) + 0.5) / 2000 - 0.5) * centre_spread


def spread_log_gain(detuning):
    return exponent * np.mean(
        1 / (1 + (2 * (detuning - centres) / linewidth) ** 2))


spread_gain_db = 10 * spread_log_gain(0.0) / np.log(10)
spread_bandwidth = measured_bandwidth(spread_log_gain)
assert spread_gain_db < gain_db and spread_bandwidth > bandwidth

# Thermal acoustic noise: each section emits, later sections amplify
phonons = 1 / np.expm1(h * acoustic_shift / (k * temperature))
for log_gain in (exponent, exponent - np.log(2)):
    emitted = quad(lambda s: log_gain * np.exp(log_gain * s), 0, 1)[0]
    assert abs(emitted / np.expm1(log_gain) - 1) < 1e-9
noise_integral = quad(lambda x: np.expm1(exponent / (1 + x * x)),
                      0, np.inf, limit=300)[0]
noise_power = (h * c / wavelength * (phonons + 1)
               * linewidth * noise_integral)

print(f"Material linewidth: {linewidth/1e6:.1f} MHz")
print(f"Pump wavelength: {wavelength*1e9:.0f} nm")
print(f"Acoustic frequency shift: {acoustic_shift/1e9:.1f} GHz")
print(f"Brillouin gain coefficient: {brillouin_coefficient:.1e} m/W")
print(f"Mode area: {mode_area*1e12:.0f} um2")
print(f"Fibre length: {length/1000:.1f} km")
print(f"Fibre loss: {loss_db_per_km:.2f} dB/km")
print(f"Effective length: {effective_length/1000:.3f} km")
print(f"Pump power for 30 dB on-off gain: {pump_power*1e3:.2f} mW")
print(f"Peak power gain: {peak_gain:.0f} (dimensionless)")
print(f"Peak exponent ln G0: {exponent:.4f} (dimensionless)")
print(f"ln 2: {np.log(2):.4f} (dimensionless)")
print(f"Exponent at half power: {exponent-np.log(2):.4f} (dimensionless)")
print(f"Fractional exponent drop: {np.log(2)/exponent:.4f} (dimensionless)")
print(f"Half-power drop: {10*np.log10(2):.4f} dB")
print(f"x squared at half power: {bandwidth_ratio(exponent)**2:.5f} (dimensionless)")
print(f"Bandwidth / linewidth, formula: {bandwidth_ratio(exponent):.5f} (dimensionless)")
for decibels, ratio in ratios.items():
    print(f"Propagated bandwidth ratio at {decibels} dB: {ratio:.5f} (dimensionless)")
print(f"High-gain limit at 30 dB: {np.sqrt(np.log(2)/exponent):.5f} (dimensionless)")
print(f"Amplifier bandwidth: {bandwidth/1e6:.3f} MHz")
print(f"Amplifier bandwidth in wavelength: {bandwidth*wavelength**2/c*1e12:.4f} pm")
print(f"Half-power detuning: {bandwidth/2e6:.3f} MHz")
print(f"Gain where coefficient is halved: {gain_at_line_half:.2f} (dimensionless)")
print(f"Passive fibre loss: {loss_db_per_km*length/1000:.2f} dB")
print(f"Bandwidth if 30 dB is net gain: {net_bandwidth/1e6:.3f} MHz")
for signal_in, output, decibels, width in depletion:
    print(f"Depletion case, signal input: {signal_in*1e9:.0f} nW")
    print(f"  signal output: {output*1e6:.2f} uW")
    print(f"  on-off peak gain: {decibels:.3f} dB")
    print(f"  bandwidth: {width/1e6:.3f} MHz")
print(f"Temperature spread along fibre: {temperature_spread:.1f} K")
print(f"Line shift per kelvin: {shift_per_kelvin/1e6:.1f} MHz/K")
print(f"Peak gain with temperature spread: {spread_gain_db:.3f} dB")
print(f"Bandwidth with temperature spread: {spread_bandwidth/1e6:.3f} MHz")
print(f"Temperature for acoustic noise: {temperature:.0f} K")
print(f"Thermal phonons per acoustic mode: {phonons:.1f} (dimensionless)")
print(f"Amplified noise output estimate: {noise_power*1e6:.3f} uW")
print("OK")
```

It prints:

```
Material linewidth: 30.0 MHz
Pump wavelength: 1550 nm
Acoustic frequency shift: 11.0 GHz
Brillouin gain coefficient: 2.0e-11 m/W
Mode area: 80 um2
Fibre length: 2.0 km
Fibre loss: 0.20 dB/km
Effective length: 1.911 km
Pump power for 30 dB on-off gain: 14.46 mW
Peak power gain: 1000 (dimensionless)
Peak exponent ln G0: 6.9078 (dimensionless)
ln 2: 0.6931 (dimensionless)
Exponent at half power: 6.2146 (dimensionless)
Fractional exponent drop: 0.1003 (dimensionless)
Half-power drop: 3.0103 dB
x squared at half power: 0.11154 (dimensionless)
Bandwidth / linewidth, formula: 0.33397 (dimensionless)
Propagated bandwidth ratio at 10 dB: 0.65626 (dimensionless)
Propagated bandwidth ratio at 20 dB: 0.42093 (dimensionless)
Propagated bandwidth ratio at 30 dB: 0.33397 (dimensionless)
Propagated bandwidth ratio at 40 dB: 0.28528 (dimensionless)
High-gain limit at 30 dB: 0.31677 (dimensionless)
Amplifier bandwidth: 10.019 MHz
Amplifier bandwidth in wavelength: 0.0803 pm
Half-power detuning: 5.010 MHz
Gain where coefficient is halved: 31.62 (dimensionless)
Passive fibre loss: 0.40 dB
Bandwidth if 30 dB is net gain: 9.946 MHz
Depletion case, signal input: 10 nW
  signal output: 9.09 uW
  on-off peak gain: 29.984 dB
  bandwidth: 10.036 MHz
Depletion case, signal input: 1000 nW
  signal output: 685.71 uW
  on-off peak gain: 28.761 dB
  bandwidth: 11.282 MHz
Temperature spread along fibre: 5.0 K
Line shift per kelvin: 1.0 MHz/K
Peak gain with temperature spread: 29.727 dB
Bandwidth with temperature spread: 10.284 MHz
Temperature for acoustic noise: 300 K
Thermal phonons per acoustic mode: 567.8 (dimensionless)
Amplified noise output estimate: 0.859 uW
OK
```
